# Charge-State Equilibration of Fast Protons Entering Silicon

## Problem

A beam of 50 keV protons enters silicon at normal incidence. Inside, a projectile can capture an electron and become neutral hydrogen, and the neutral atom can lose its electron again. Take the cross sections for capture and loss, $\sigma_c$ and $\sigma_l$, to be $10^{-16}\ \mathrm{cm^2}$ each, per silicon atom.

(a) Find how the charged fraction $F_1$ depends on depth $x$, for general $\sigma_c$ and $\sigma_l$.

(b) Find the length that governs the approach to equilibrium in silicon, and the depth at which a fully charged beam has come within 0.01 of its equilibrium fraction.

(c) For equal cross sections, confirm the result by counting charge changes.

(d) Decide which assumptions matter most for the answer.

Assume at first that the silicon atoms are placed at random, that encounters are independent, that the cross sections stay constant, and that the path is straight, so that path length equals depth. The surface carries no oxide. There are two charge states, with fractions $F_1$ (charged) and $F_0$ (neutral), and $F_0+F_1=1$.

## Hints

1. In a layer of thickness $dx$ containing $N$ atoms per unit volume, what is the probability that an ion meets an atom within an area $\sigma$?
2. Write the change of $F_1$ as a gain minus a loss. Which population feeds each term?
3. Eliminate $F_0$, and measure $F_1$ from the value at which its derivative vanishes.
4. For part (c), ask what the charge is after an even number of changes.
5. For part (d), ask what a crystal does that a random medium does not, and whether a neutral atom is a well-defined object inside the solid.

## Full solution

### (a) The rate equation

A layer of unit area and thickness $dx$ contains $N\,dx$ atoms. Each presents an area $\sigma$, and for small $dx$ these areas do not overlap. The probability of a process with cross section $\sigma$ is therefore $N\sigma\,dx$.

Neutral atoms that lose an electron add to the charged fraction, and charged ions that capture one subtract from it:

$$\frac{dF_1}{dx}=N\sigma_l F_0-N\sigma_c F_1 .$$

Here "loss" means loss of an electron, which is a gain for $F_1$. Inserting $F_0=1-F_1$ gives

$$\frac{dF_1}{dx}=N\sigma_l-N(\sigma_c+\sigma_l)F_1 .$$

The derivative vanishes at the equilibrium fraction

$$F_{\rm eq}=\frac{\sigma_l}{\sigma_c+\sigma_l}.$$

Since $N\sigma_l=N(\sigma_c+\sigma_l)F_{\rm eq}$, the equation becomes

$$\frac{dF_1}{dx}=-\frac{F_1-F_{\rm eq}}{L},\qquad L=\frac{1}{N(\sigma_c+\sigma_l)} .$$

Let $D=F_1-F_{\rm eq}$. As $F_{\rm eq}$ is constant, $dD/dx=-D/L$. Separating the variables and integrating from the surface,

$$\int_{D(0)}^{D(x)}\frac{dD'}{D'}=-\int_0^x\frac{dx'}{L}
\quad\Rightarrow\quad \ln\frac{D(x)}{D(0)}=-\frac{x}{L},$$

and hence

$$F_1(x)=F_{\rm eq}+\left[F_1(0)-F_{\rm eq}\right]e^{-x/L}.$$

If $D(0)=0$, the division is not allowed, but the formula still holds: the fraction simply stays at $F_{\rm eq}$.

The cross sections add because both processes remove a deviation. If $F_1$ is too large by $D$, capture acts on $D$ too many charged ions, while loss acts on $D$ too few neutral atoms. The first effect contributes $-N\sigma_cD$ to the derivative and the second $-N\sigma_lD$.

Two limits check the signs. For a charged beam at $x\ll L$, the exponential is $1-x/L$ to first order, so

$$F_1\simeq 1-(1-F_{\rm eq})\frac{x}{L}=1-N\sigma_c x .$$

Capture alone acts at first, since there are no neutral atoms to ionize. In the limit $\sigma_l\to0$, $F_{\rm eq}\to0$ and $L\to1/(N\sigma_c)$: the charged beam decays with the ordinary mean free path for capture.

The formula was also compared with simulated ions whose free paths were drawn at random from exponential distributions. The runs used 100000 ions each, depths of 0.5, 1 and 3 nm, both starting states, and two pairs $(\sigma_c,\sigma_l)$: $(\sigma,\sigma)$ and $(2\sigma,\sigma/2)$, with $\sigma=10^{-16}\ \mathrm{cm^2}$. The largest difference in the charged fraction was 0.0012, which is within the sampling noise.

### (b) Numbers for silicon

The cubic cell of silicon holds eight atoms and has edge $a=0.5431$ nm. Thus

$$N=\frac{8}{a^3}=\frac{8}{(0.5431\ \mathrm{nm})^3}=49.94\ \mathrm{nm^{-3}} .$$

Because $1\ \mathrm{cm^2}=10^{14}\ \mathrm{nm^2}$, each cross section is $\sigma=0.010\ \mathrm{nm^2}$. The mean free path for each process separately is

$$\frac{1}{N\sigma}=\frac{1}{49.94\times0.010}\ \mathrm{nm}=2.00\ \mathrm{nm},$$

whereas the fractions relax over

$$L=\frac{1}{2N\sigma}=1.00\ \mathrm{nm}\quad(18.9\ \text{bohr}).$$

The equilibrium fraction is $F_{\rm eq}=1/2$. For a charged beam, $F_1(0)=1$ and

$$F_1(x)=\tfrac12\left(1+e^{-x/L}\right).$$

This gives 0.684 at 1 nm, 0.568 at 2 nm and 0.509 at 4 nm. One nanometre is therefore the depth over which the deviation falls by a factor $e$. It is not the depth at which equilibration is complete.

For a remaining deviation $d$, setting $|F_1(0)-F_{\rm eq}|e^{-x/L}=d$ and taking the logarithm gives

$$x_d=L\ln\frac{|F_1(0)-F_{\rm eq}|}{d}.$$

With $d=0.01$,

$$x_d=1.001\ \mathrm{nm}\times\ln\frac{0.5}{0.01}=3.92\ \mathrm{nm}.$$

Here 0.01 is an absolute difference in the fraction. An initially neutral beam needs the same depth, because its initial deviation is $-1/2$.

### (c) Counting the charge changes

When $\sigma_c=\sigma_l=\sigma$, the chance of a change is $N\sigma\,dx$ in either state. The number of changes $k$ up to depth $x$ then has a Poisson distribution with mean $\mu=N\sigma x$. An ion that started charged is charged again after every even number of changes, so

$$F_1=\sum_{j=0}^{\infty}e^{-\mu}\frac{\mu^{2j}}{(2j)!}=e^{-\mu}\cosh\mu .$$

Writing out the hyperbolic cosine,

$$F_1=e^{-\mu}\,\frac{e^{\mu}+e^{-\mu}}{2}=\frac{1+e^{-2\mu}}{2}=\frac{1+e^{-2N\sigma x}}{2},$$

which is the result of part (b). The factor 2 in the exponent appears here without any rate equation.

At $x=L$ the mean number of changes is $N\sigma L=1/2$. The deviation can thus fall by a factor $e$ although many ions have not yet changed charge. Equilibrium is a property of the population; each ion continues to switch.

### (d) Which assumptions matter

**Slowing down.** Take a rough stopping power of 0.1 keV/nm, so that the proton loses 0.50 keV in 5 nm. Assume, for an estimate, that $\sigma_c\propto E^{-3}$ and $\sigma_l\propto E^{-1/2}$. At 5 nm the energy is 0.99 of its initial value. Capture has then grown by about 3% and loss by about 0.5%, which moves the local equilibrium fraction from 0.500 to about 0.494.

The beam follows this drift with a delay. If the equilibrium is $F_*-gx$ with constant $g$, then $F_1=F_*-g(x-L)$ solves the relaxation equation: its derivative is $-g$, and its distance from equilibrium is $gL$. Numerical integration with the assumed power laws gives a largest shift of 0.0052 in $F_1$ over the first 5 nm, relative to the constant-cross-section solution. This hardly affects the 1 nm scale, but it is half of the 0.01 used to define $x_d$. Near $x_d$ the fraction falls by only about 0.01 per nanometre, so a shift of a few thousandths moves the depth at which $F_1$ reaches 0.51 by a few tenths of a nanometre. Both decimals of 3.92 nm therefore belong to the idealized model.

**Crystal order.** Replace each atom by a disk of area $\sigma$, facing the beam, and let every hit switch the charge. The disk radius is $\sqrt{\sigma/\pi}=0.0564$ nm. For 5000 straight paths through a diamond lattice, with random starting points and isotropic directions, the mean number of hits in 4 nm was 2.01, against $N\sigma x=2.00$.

The average of $(-1)^k$, which equals $2F_1-1$ for a charged beam, fell to $1/e$ at 0.82 nm instead of 1.00 nm, with a sampling uncertainty of about 0.03 nm. The order of magnitude survives, while the $1/e$ depth is shortened by roughly 15 to 20%. The decay is not a single exponential, however. In a larger sample of 150000 paths the average was still 0.12 at 4 nm, against 0.018 in the random medium, so $F_1$ was still 0.06 above one half. Since the mean number of hits agrees with the random medium, the difference lies in how the hits are distributed, not in their average number. Averaging over directions hides the special case of a beam aligned with atomic rows, treated in Variation 1.

**The neutral state inside the solid.** Valence electrons screen the proton and weaken the binding of its electron. With four valence electrons per atom, the plasma energy is $\hbar\omega_p=16.6$ eV. A fast ion of speed $v$ is screened over roughly the distance it travels in the response time $1/\omega_p$. For $v=3.095\times10^6$ m/s this is $v/\omega_p=0.123$ nm. Solving the radial Schrödinger equation for a proton potential multiplied by $e^{-r/(v/\omega_p)}$ gives a binding energy of about 5 eV.

The neutral atom survives for a mean time $1/(N\sigma_l v)$, so its level is broadened by about

$$\Gamma=\hbar N\sigma_l v\approx 1\ \mathrm{eV}.$$

The ratio of broadening to binding is about 0.2. With this screening length the neutral state can still be distinguished, but not sharply. The conclusion is sensitive to the estimate: half the screening length would lower the binding to about 0.9 eV, slightly below the broadening. The spherical screening is itself a simplification, since the response to a moving charge trails behind it. The calculation does not justify the assumed cross sections; it indicates how literally the words "charged" and "neutral" may be taken.

**Comparison with a real implant.** Hydrogen implantation for splitting thin silicon layers uses energies of tens of keV, so 50 keV lies in its regime. The protons come to rest at a depth of roughly a few hundred nanometres, and a relaxation length near 1 nm occupies a very small part of that path. The cross sections are round values of a plausible order of magnitude, not data for this solid. Doubling both would halve $L$. Of the assumptions examined here, the values of the cross sections and a direction of incidence away from crystal rows therefore matter most for the 1 nm scale, while the last approach to equilibrium, within the first few nanometres, is changed by slowing down and, more strongly, by crystal order. The condition on direction is a practical one: on a common (001) wafer, normal incidence is itself along the [001] rows, so the random-medium length should not be applied there unless the beam is tilted away from them.

A real wafer usually carries an oxide. Even a native layer, roughly 1 to 2 nm thick, is comparable with $L$, so the beam may reach the silicon with its charge fractions already changed. This alters $F_1(0)$ at the silicon boundary, but not $L$ in this model. A charge measured behind a thin foil is a different quantity again, because electrons can be exchanged at the exit surface.

## Variation 1: a beam along [110]

*Use the disk picture for straight paths parallel to [110]. What fraction of the ions never changes charge?*

Atoms in a [110] row are separated by $a/\sqrt2$. A slab of area $A$ and this thickness contains one atom from each row, and $NAa/\sqrt2$ atoms in all. The number of rows per unit area is therefore $Na/\sqrt2$.

Seen along [110], the nearest rows are $a/4=0.136$ nm apart. This exceeds the disk diameter of 0.113 nm, so disks of different rows do not overlap. The fraction that misses every row is

$$f=1-\frac{Na\sigma}{\sqrt2}
=1-\frac{49.94\times0.5431\times0.010}{1.414}=0.808 .$$

A sample of 1500 aligned paths, each 4 nm long, gave 0.785. The standard error expected for such a sample is $\sqrt{0.808\times0.192/1500}=0.010$, so the sample lies 2.3 standard errors below the geometric value. That is a rather large fluctuation, but the geometric result follows directly from the non-overlapping disks.

In this picture about four fifths of the ions keep their initial charge, and the others switch at every atom of the row they meet. The fractions do not relax exponentially, although the average number of hits per unit length is still $N\sigma$. Real ions are steered by the rows and can exchange electrons at larger distances, so 0.808 is not a prediction for a channelled beam. It shows that the 1 nm result requires incidence away from such directions.

## Variation 2: a small admixture of H$^-$

*Let the neutral atom capture a second electron with cross section $\sigma_a=0.0001\ \mathrm{nm^2}$, and let H$^-$ lose it with $\sigma_d=0.050\ \mathrm{nm^2}$. Both are assumed, rough values. How do the equilibrium and the relaxation length change?*

There is no direct step between H$^+$ and H$^-$ in this model. In equilibrium the H$^+$ fraction is constant, which requires $\sigma F_1=\sigma F_0$. The H$^-$ fraction $F_-$ is constant when $\sigma_aF_0=\sigma_dF_-$. Hence

$$F_1=F_0,\qquad F_-=\frac{0.0001}{0.050}F_0=0.002\,F_0 .$$

The three fractions add to one, so $2.002\,F_0=1$ and $F_-=0.0010$.

For the relaxation, let $p$ and $m$ be the deviations of $F_1$ and $F_-$ from equilibrium. The deviation of $F_0$ is $-(p+m)$, because the sum of all three is zero. The rate equations become

$$\frac{dp}{dx}=-N\sigma(2p+m),$$

$$\frac{dm}{dx}=-N\left[\sigma_a p+(\sigma_a+\sigma_d)m\right]
=-N\sigma(0.01\,p+5.01\,m).$$

Inserting $p,m\propto e^{-\lambda N\sigma x}$ gives $(2-\lambda)p+m=0$ and $0.01\,p+(5.01-\lambda)m=0$. A nonzero solution requires

$$(2-\lambda)(5.01-\lambda)=0.01 .$$

The smaller root is

$$\lambda=\frac{7.01-\sqrt{7.01^2-4\times10.01}}{2}=1.997 .$$

The slowest relaxation length is $1/(\lambda N\sigma)=1.003$ nm, compared with 1.001 nm for two states. With these cross sections the third state has almost no effect: H$^-$ is formed rarely and destroyed quickly. The values used throughout are collected in the numerical output below.

## Computed results

```
Silicon lattice parameter: 0.5431 nm
Silicon atomic density: 49.94 nm^-3
Each cross section: 1.0e-16 cm^2 = 0.010 nm^2
Mean free path of each process: 2.002 nm
Relaxation length L: 1.001 nm = 18.9 bohr
Equilibrium charged fraction: 0.50
Charged fraction at 0 nm, charged start: 1.000
Charged fraction at 1 nm, charged start: 0.684
Charged fraction at 2 nm, charged start: 0.568
Charged fraction at 4 nm, charged start: 0.509
Chosen remaining deviation: 0.01
Depth for this deviation: 3.92 nm
Largest random-path test error: 0.0012
Proton energy: 50 keV
Proton speed: 3.095e+06 m/s
Rough stopping: 0.1 keV/nm
Assumed capture energy power: -3.0
Assumed loss energy power: -0.5
Energy lost in 5 nm: 0.50 keV
Largest fraction shift from slowing in 5 nm: 0.0052
Disk radius: 0.0564 nm
Crystal mean hits in 4 nm, simulated: 2.01
Crystal mean hits in 4 nm, N*s*x: 2.00
Crystal 1/e depth, isotropic paths: 0.82 nm
[110] fraction with no hit, simulated: 0.785
[110] fraction with no hit, formula: 0.808
Assumed H- attachment cross section: 0.0001 nm^2
Assumed H- detachment cross section: 0.050 nm^2
Equilibrium H- fraction: 0.00100
Slowest three-state length: 1.003 nm
Valence plasma energy: 16.6 eV
Dynamic screening length: 0.123 nm
Screened neutral-state binding: 4.95 eV
Loss broadening: 1.02 eV
Broadening / binding: 0.21
```
